**Flight-time focusing in a uniform-field reflectron**

The program tests the condition $L=4d$, where $L$ is the total field-free path along the mirror normal and $d$ is the turning depth at the reference energy $U_0$. It integrates Newton's equation inside the mirror and finds the stationary ratio $L/d$ by root search for three combinations of mass, charge and tilt; each gives 4.00000. It asserts the slope formula at other ratios and the time curve $T/T_0=\cosh[\tfrac12\ln(U/U_0)]$, where $T$ is the flight time at energy $U$ and $T_0$ its reference value. Further assertions cover the second- and third-order coefficients, the delay caused by a 5° tilt, the resolution estimates and the time shift from a gradual field edge. For doubly charged platinum at 5 kV, the output shows that a 1% energy deficit delays an ion by 0.10 ns in the reflectron and by 40.5 ns in a straight tube of equal reference flight time. With the mass numbers 194 and 195 taken as the ion masses in u, the two isotopes arrive 20.6 ns apart at equal energy, so the tube can reverse their order while the reflectron preserves it for these energies. The output also sizes field error, tilt, field edge, acceleration gap, timing spread, thermal energy and relativity.

## Numerical verification

```python
"""
Uniform-field reflectron: the flight time T of an ion is stationary in its
energy U when the field-free path L (both legs, along the mirror normal)
equals 4 d, where d = U0/(q E) is the turning depth at reference energy U0.
Then T/T0 = cosh(0.5 ln(U/U0)), with T0 = 2 L/v0 and v0 the reference speed.
m: ion mass, q: ion charge, E: mirror field, delta = U/U0 - 1.
Trajectories are integrated from Newton's equation and compared with this.
Internal units: mm, microseconds, eV, V/mm, atomic mass units.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

Flight = namedtuple("Flight", "total mirror depth sideways")


def speed_of(energy_eV, mass_u):
    """Speed in mm per microsecond."""
    return 1e-3 * np.sqrt(2 * energy_eV * const.e / (mass_u * const.u))


def fly(energy_eV, field, path_out, path_back, mass_u=195.0, charge=2,
        angle=0.0, edge=0.0):
    """Follow one ion; edge is the width of a linear field rise about z=0."""
    speed = speed_of(energy_eV, mass_u)
    vx, vz = speed * np.sin(angle), speed * np.cos(angle)
    decel = 1e-9 * charge * const.e * field * 1e3 / (mass_u * const.u)
    z_start = -edge / 2

    def newton(t, state):
        x, z, ux, uz = state
        part = 1.0 if edge == 0 else min(max((z - z_start) / edge, 0.0), 1.0)
        return [ux, uz, 0.0, -decel * part]

    def leaves(t, state):
        return state[1] - z_start
    leaves.terminal, leaves.direction = True, -1

    def turns(t, state):
        return state[3]
    turns.direction = -1

    time_scale = 2 * vz / decel
    run = solve_ivp(newton, (0, 3 * time_scale), [0.0, z_start, vx, vz],
                    method="DOP853", events=[leaves, turns], rtol=1e-11,
                    atol=1e-11, max_step=0.05 * time_scale)
    assert run.status == 1
    t_mirror = run.t_events[0][0]
    x_exit, _, vx_exit, vz_exit = run.y_events[0][0]
    t_out = (path_out - edge / 2) / vz
    t_back = (path_back - edge / 2) / abs(vz_exit)
    sideways = vx * t_out + x_exit + vx_exit * t_back
    return Flight(t_out + t_mirror + t_back, t_mirror,
                  run.y_events[1][0][1], sideways)


# Chosen model parameters
mass, light_mass, charge = 195.0, 194.0, 2
voltage = 5000.0          # V
path_out, path_back = 250.0, 150.0   # mm
depth = 100.0             # mm
deficit = 0.01            # relative energy loss
tilt = np.radians(5.0)
edge_width = 5.0          # mm
gap = 0.04                # mm
field_error = 0.01
timing_spread_ns = 1.0
temperature = 50.0        # K

path = path_out + path_back
energy = charge * voltage
field = voltage / depth
v0 = speed_of(energy, mass)
T0 = 2 * path / v0


def example(s=1.0, **changes):
    options = dict(field=field, mass_u=mass, charge=charge)
    options.update(changes)
    return fly(s * energy, path_out=path_out, path_back=path_back, **options)


def log_slope(ratio, angle=0.0, mass_u=195.0, ion_charge=2, h=1e-3):
    """Finite-difference d ln T / d ln U at a chosen ratio L/d."""
    U = ion_charge * voltage
    d = fly(U, field, 1, 1, mass_u, ion_charge, angle).depth
    T = [fly(U * s, field, 0.6 * ratio * d, 0.4 * ratio * d, mass_u,
             ion_charge, angle).total for s in (1 - h, 1, 1 + h)]
    return (T[2] - T[0]) / (2 * h * T[1])


# The stationary ratio is searched for, not assumed
ratios = []
for angle, m_u, z_ion in ((0, 195, 2), (tilt, 195, 2), (0.3, 1, 1)):
    root = brentq(lambda r: log_slope(r, angle, m_u, z_ion), 2, 7, xtol=1e-9)
    assert abs(root - 4) < 2e-5   # finite-difference error is near 2e-6
    ratios.append(root)

# Slope away from the stationary ratio
for ratio in (2.0, 3.0, 6.0):
    assert abs(log_slope(ratio) - (4 - ratio) / (2 * (4 + ratio))) < 1e-6

# Whole time curve, turning depth, and minimum at the reference energy
ref = example()
assert abs(ref.total / T0 - 1) < 1e-9
assert abs(ref.mirror / (path / v0) - 1) < 1e-9
for s in (0.5, 0.8, 0.99, 1.01, 1.3, 2.0):
    ion = example(s)
    assert abs(ion.total / T0 - np.cosh(0.5 * np.log(s))) < 1e-9
    assert abs(ion.depth / (s * depth) - 1) < 1e-8
    assert ion.total > ref.total

# Second- and third-order coefficients from trajectories
h = 0.02
up, down = example(1 + h).total, example(1 - h).total
second = (up + down - 2 * ref.total) / (2 * h**2 * ref.total)
third = (up - down) / (2 * h**3 * ref.total)
assert abs(second - 1 / 8) < 1e-4
assert abs(third + 1 / 8) < 1e-3

# Tilt at fixed energy and field, then field reset for the axial energy
slow = example(1 - deficit)
tilted = example(angle=tilt)
tilted_slow = example(1 - deficit, angle=tilt)
assert abs((tilted.total / T0 - 1) / (tilt**4 / 8) - 1) < 0.02
reset_field = field * np.cos(tilt)**2
reset = example(angle=tilt, field=reset_field)
reset_slow = example(1 - deficit, angle=tilt, field=reset_field)
assert reset_slow.total - reset.total < tilted_slow.total - tilted.total

# Isotope order in the reflectron and in a straight tube of equal flight time
light = example(mass_u=light_mass)
light_slow = example(1 - deficit, mass_u=light_mass)
isotope_gap = ref.total - light.total
assert abs(isotope_gap / T0 - (1 - np.sqrt(light_mass / mass))) < 1e-9
tube_length = 2 * path
tube_delay = tube_length / speed_of((1 - deficit) * energy, mass) - T0
tube_light_slow = tube_length / speed_of((1 - deficit) * energy, light_mass)
assert tube_light_slow > T0
assert light_slow.total < ref.total

# Resolution laws for an energy offset alone
delay = slow.total - ref.total
res_reflectron = T0 / (2 * delay)
res_tube = T0 / (2 * tube_delay)
assert abs(res_reflectron * deficit**2 / 4 - 1) < 0.02
assert abs(res_tube * deficit - 1) < 0.02

# Effects left out of the ideal model
wrong_field = field * (1 + field_error)
error_delay = (example(1 - deficit, field=wrong_field).total
               - example(field=wrong_field).total)
edged = example(edge=edge_width)
edged_slow = example(1 - deficit, edge=edge_width)
edge_shift = edged.total - ref.total
edge_change = (edged_slow.total - edged.total) - delay
assert abs(edge_shift / (edge_width**2 / (24 * depth * v0)) - 1) < 0.05


def gap_time(s):
    v_end = speed_of(s * energy, mass)
    return quad(lambda z: 1 / (v_end * np.sqrt(z / gap)), 0, gap)[0]


assert abs(gap_time(1) * v0 / (2 * gap) - 1) < 1e-6
gap_change = gap_time(1 - deficit) - gap_time(1)
thermal_ratio = const.k * temperature / (energy * const.e)
rest_ratio = energy * const.e / (mass * const.u * const.c**2)
assert max(thermal_ratio, rest_ratio) < 1e-6

drift_change = path / speed_of((1 - deficit) * energy, mass) - path / v0
mirror_change = slow.mirror - ref.mirror
ns = 1e3
print(f"Ion masses: {light_mass:.0f} and {mass:.0f} u; charge number {charge}")
print(f"Accelerating voltage: {voltage/1e3:.1f} kV")
print(f"Reference energy: {energy:.0f} eV")
print(f"Drift out, back, total: {path_out:.0f}, {path_back:.0f}, {path:.0f} mm")
print(f"Mirror field: {field:.1f} V/mm")
print(f"Turning depth, reference ion: {ref.depth:.3f} mm")
print(f"Turning depth, deficit ion: {slow.depth:.3f} mm")
print(f"Reference speed: {v0:.3f} mm/us")
print("Stationary L/d from trajectories (three cases): "
      + ", ".join(f"{r:.5f}" for r in ratios))
print(f"Drift time: {path/v0*ns:.2f} ns")
print(f"Mirror time: {ref.mirror*ns:.2f} ns")
print(f"Total time, mass 195: {ref.total*ns:.2f} ns")
print(f"Total time, mass 195: {ref.total:.4f} us")
print(f"Second-order coefficient of T/T0: {second:.5f}")
print(f"Third-order coefficient of T/T0: {third:.5f}")
print(f"Energy deficit: {100*deficit:.1f} %")
print(f"Change of drift time with deficit: {drift_change*ns:+.3f} ns")
print(f"Change of mirror time with deficit: {mirror_change*ns:+.3f} ns")
print(f"Net reflectron delay: {delay*ns:.4f} ns")
print(f"Isotope spacing 195 minus 194: {isotope_gap*ns:.3f} ns")
print(f"Straight tube length: {tube_length:.0f} mm")
print(f"Straight tube delay with deficit: {tube_delay*ns:.3f} ns")
print("Mass 194 with deficit minus mass 195 without, tube: "
      f"{(tube_light_slow-T0)*ns:+.3f} ns")
print("Same difference, reflectron: "
      f"{(light_slow.total-ref.total)*ns:+.3f} ns")
print(f"m/dm from deficit alone, reflectron: {res_reflectron:.0f}")
print(f"m/dm from deficit alone, tube: {res_tube:.1f}")
print(f"Field error: {100*field_error:.1f} %")
print(f"Deficit delay with field too high: {error_delay*ns:+.4f} ns")
print(f"Tilt from mirror normal: {np.degrees(tilt):.1f} degrees")
print(f"Sideways distance at detector: {tilted.sideways:.2f} mm")
print(f"Delay from tilt, no deficit: {(tilted.total-ref.total)*ns:.4f} ns")
print("Deficit delay at this tilt, field unchanged: "
      f"{(tilted_slow.total-tilted.total)*ns:.4f} ns")
print(f"Field reset for axial energy: {reset_field:.3f} V/mm")
print("Deficit delay at this tilt, field reset: "
      f"{(reset_slow.total-reset.total)*ns:.4f} ns")
print(f"Field edge width: {edge_width:.1f} mm")
print(f"Common time shift from edge: {edge_shift*ns:.4f} ns")
print(f"Change of deficit delay from edge: {edge_change*ns:+.5f} ns")
print(f"Acceleration gap: {gap:.3f} mm")
print(f"Time in uniform gap: {gap_time(1)*ns:.4f} ns")
print(f"Change of gap time with deficit: {gap_change*ns:+.5f} ns")
print(f"Rough departure and detector spread: {timing_spread_ns:.1f} ns")
print(f"m/dm from this spread alone: {T0*ns/(2*timing_spread_ns):.0f}")
print(f"Thermal energy/ion energy at {temperature:.0f} K: {thermal_ratio:.2e}")
print(f"Ion energy/rest energy: {rest_ratio:.2e}")
print("verified")
```

Output:

```
Ion masses: 194 and 195 u; charge number 2
Accelerating voltage: 5.0 kV
Reference energy: 10000 eV
Drift out, back, total: 250, 150, 400 mm
Mirror field: 50.0 V/mm
Turning depth, reference ion: 100.000 mm
Turning depth, deficit ion: 99.000 mm
Reference speed: 99.478 mm/us
Stationary L/d from trajectories (three cases): 4.00000, 4.00000, 4.00000
Drift time: 4020.98 ns
Mirror time: 4020.98 ns
Total time, mass 195: 8041.96 ns
Total time, mass 195: 8.0420 us
Second-order coefficient of T/T0: 0.12505
Third-order coefficient of T/T0: -0.12504
Energy deficit: 1.0 %
Change of drift time with deficit: +20.257 ns
Change of mirror time with deficit: -20.155 ns
Net reflectron delay: 0.1015 ns
Isotope spacing 195 minus 194: 20.647 ns
Straight tube length: 800 mm
Straight tube delay with deficit: 40.514 ns
Mass 194 with deficit minus mass 195 without, tube: +19.763 ns
Same difference, reflectron: -20.546 ns
m/dm from deficit alone, reflectron: 39600
m/dm from deficit alone, tube: 99.2
Field error: 1.0 %
Deficit delay with field too high: +0.3011 ns
Tilt from mirror normal: 5.0 degrees
Sideways distance at detector: 69.73 mm
Delay from tilt, no deficit: 0.0584 ns
Deficit delay at this tilt, field unchanged: 0.2556 ns
Field reset for axial energy: 49.620 V/mm
Deficit delay at this tilt, field reset: 0.1019 ns
Field edge width: 5.0 mm
Common time shift from edge: 0.1055 ns
Change of deficit delay from edge: +0.00161 ns
Acceleration gap: 0.040 mm
Time in uniform gap: 0.8042 ns
Change of gap time with deficit: +0.00405 ns
Rough departure and detector spread: 1.0 ns
m/dm from this spread alone: 4021
Thermal energy/ion energy at 50 K: 4.31e-07
Ion energy/rest energy: 5.51e-08
verified
```
